# How large is the magnetoelectric response of an axion angle of pi?

## Question

A three-dimensional insulator has the axion angle $\theta=\pi$. What magnetoelectric coefficient does this angle represent in ps/m? How does it stand against the total response of Cr$_2$O$_3$, which is roughly 1 ps/m, and on what does its size depend?

## Answer

### From an angle to a response

SI units are used, with $e>0$. Hartree atomic units would be unnatural for a coefficient quoted in ps/m. The angle enters through a term in the Lagrangian density of the static, long-wavelength fields,

$$
\mathcal L_\theta=a\,\mathbf E\cdot\mathbf B,\qquad a=\frac{\theta}{2\pi}\frac{e^2}{h}.
$$

Polarization and magnetization are the derivatives of the matter Lagrangian with respect to $\mathbf E$ and $\mathbf B$. This term therefore contributes

$$
\mathbf P=a\mathbf B,\qquad \mathbf M=a\mathbf E .
$$

One coefficient $a$, a conductance, governs both effects. The first is measured at fixed $\mathbf E$ and the second at fixed $\mathbf B$.

To see where the response resides, let $a$ vary in space but not in time. The bound charge density is

$$
\rho=-\nabla\cdot(a\mathbf B)=-\nabla a\cdot\mathbf B-a\nabla\cdot\mathbf B=-\nabla a\cdot\mathbf B,
$$

because $\nabla\cdot\mathbf B=0$. The bound current density is

$$
\mathbf J=\partial_t(a\mathbf B)+\nabla\times(a\mathbf E)
=a(\partial_t\mathbf B+\nabla\times\mathbf E)+\nabla a\times\mathbf E=\nabla a\times\mathbf E,
$$

because Faraday's law removes the bracket. A uniform $a$ thus produces neither charge nor current in the interior. At the surface, $a$ falls to zero along the outward normal $\mathbf n$. Integration of $\nabla a$ across the surface gives $-a\mathbf n$, so the surface charge density and surface current are

$$
\sigma=a\,\mathbf n\cdot\mathbf B,\qquad \mathbf K=-a\,\mathbf n\times\mathbf E=a\,\mathbf E\times\mathbf n .
$$

The second relation is a surface Hall effect. The coefficient $a$ can be realized as a static response of the whole sample if this Hall conductivity has the same value, relative to the outward normal, on every face.

### Why $\theta=\pi$ means half a conductance quantum

Suppose that the surface is gapped and has no fractional topological order. Its Hall conductivity can then be changed without touching the bulk, for example by wrapping the sample in a two-dimensional insulator with an integer quantum Hall effect. This changes $a$ by an integer times $e^2/h$. The bulk therefore fixes $a$ modulo $e^2/h$, and $\theta$ modulo $2\pi$.

Now let the bulk be symmetric under time reversal, while its surface is gapped by magnetism. Time reversal leaves the bulk unchanged but reverses the surface magnetism and turns $a$ into $-a$. Both values belong to the same bulk, so they differ by an integer multiple of $e^2/h$:

$$
a-(-a)=N\frac{e^2}{h}\quad\Longrightarrow\quad a=\frac N2\frac{e^2}{h}.
$$

Even $N$ corresponds to $\theta=0$ and odd $N$ to $\theta=\pi$, each modulo $2\pi$. For $\theta=\pi$ the smallest possible magnitude is

$$
|a|=\frac{e^2}{2h}.
$$

The surface selects the sign, and it could also select $3e^2/2h$ or a higher odd multiple.

The same argument shows when the coefficient is absent. If time reversal holds at the surface too, then $a=-a$, which requires $a=0$. That contradicts an odd $N$, so within these assumptions the surface cannot be gapped. A sample with $\theta=\pi$ and intact time reversal everywhere has a metallic surface and no linear static magnetoelectric effect. The conversion below applies to a sample whose surface is magnetically gapped and whose Fermi level lies in that gap.

### What the half quantum does

Take $a>0$ and slowly raise a uniform field $B$ along $z$. On the top face, $\mathbf n=\hat{\mathbf z}$. The induced electric field circulates around a disc of radius $r$ and has an azimuthal component $E_\varphi$. Since $\hat{\boldsymbol\varphi}\times\hat{\mathbf z}=\hat{\mathbf r}$, the Hall current is radial, and the current leaving the disc is

$$
I_{\rm out}=a\oint E_\varphi\,dl=-a\frac{d\Phi}{dt}.
$$

Charge conservation, $dQ/dt=-I_{\rm out}$, gives $Q=a\Phi$ if the charge starts from zero. With $a=e^2/2h$ and one flux quantum $\Phi=h/e$,

$$
Q=\frac{e^2}{2h}\frac he=\frac e2 .
$$

The bottom face, with the opposite normal, receives $-e/2$. The sample remains neutral and acquires a dipole moment.

For the reverse effect, apply $\mathbf E=E\hat{\mathbf z}$ along a long prism. On its side walls $\mathbf K=aE\,\hat{\mathbf z}\times\mathbf n$, which runs counterclockwise around the axis. This is the current of a solenoid. Far from the ends of a nonmagnetic prism it produces

$$
B=\mu_0K=\mu_0aE .
$$

The cross section does not matter, since the current is the bound current of a uniform magnetization $M=aE$. A numerical Biot-Savart integration at an off-centre point of a square prism gives $B/(\mu_0K)=1.000001$, which equals the exact value of one for an infinite prism within the error of the quadrature.

The length does matter for the field produced. In a wide plate with $\mathbf E$ normal to its faces, the circulating current is at the distant rim. The magnetization is still $aE$ at $B=0$, but the field $B$ deep inside tends to zero as the plate widens. A magnetoelectric coefficient is therefore a property defined at stated internal fields, not the ratio of any two externally measured fields.

### From siemens to ps/m

The unit ps/m belongs to the description with $\mathbf E$ and $\mathbf H$ as the independent fields. For parallel fields, let $\chi$ be the electric susceptibility at fixed $B$ and $\mu_r$ the relative permeability at fixed $E$. The constitutive relations are

$$
P=\varepsilon_0\chi E+aB,\qquad
M=\left(1-\frac1{\mu_r}\right)\frac B{\mu_0}+aE,\qquad
B=\mu_0(H+M).
$$

Insert $M$ into the last relation:

$$
B=\mu_0H+B-\frac B{\mu_r}+\mu_0aE
\quad\Longrightarrow\quad
B=\mu_r\mu_0(H+aE).
$$

Then insert this $B$ into $P$:

$$
P=\left(\varepsilon_0\chi+\mu_r\mu_0a^2\right)E+\mu_r\mu_0a\,H .
$$

The coefficient in this convention is

$$
\alpha=\left.\frac{\partial P}{\partial H}\right|_E
=\left.\frac{\partial B}{\partial E}\right|_H=\mu_r\mu_0a .
$$

Its unit is that of $\mu_0$ times a conductance, which is s/m. For $\mu_r=1$ and the positive smallest branch,

$$
\alpha_\pi=\mu_0\frac{e^2}{2h}.
$$

This is the fine-structure constant divided by the speed of light. With $\hbar=h/2\pi$ and $1/\varepsilon_0=\mu_0c^2$,

$$
\alpha_{\rm fs}=\frac{e^2}{4\pi\varepsilon_0\hbar c}
=\frac{e^2}{2\varepsilon_0hc}
=\frac{\mu_0c\,e^2}{2h}
\quad\Longrightarrow\quad
\alpha_\pi=\frac{\alpha_{\rm fs}}c .
$$

The numbers are

$$
\frac{e^2}{2h}=\frac{(1.602177\times10^{-19}\ \mathrm C)^2}{2(6.626070\times10^{-34}\ \mathrm{J\,s})}
=1.93702\times10^{-5}\ \mathrm S,
$$

$$
\alpha_\pi=(1.256637\times10^{-6}\ \mathrm{N/A^2})(1.93702\times10^{-5}\ \mathrm S)
=24.3\ \mathrm{ps/m}.
$$

In the natural dimensionless measure, $c\alpha_\pi=\alpha_{\rm fs}\approx0.0073$, so the response is weak compared with unity. The change of convention also adds $\mu_0a^2$ to the permittivity when $\mu_r=1$. Relative to $\varepsilon_0$ this is

$$
\frac{\mu_0a^2}{\varepsilon_0}=(\mu_0ca)^2=\alpha_{\rm fs}^2=5.3\times10^{-5},
$$

which is negligible for the present estimate.

### Effects at laboratory fields

Let the internal electric field along a long prism be $10^6$ V/m. Then

$$
M=(1.937\times10^{-5}\ \mathrm S)(10^6\ \mathrm{V/m})=19.4\ \mathrm{A/m},
$$

$$
B=(24.34\times10^{-12}\ \mathrm{s/m})(10^6\ \mathrm{V/m})=24.3\ \mu\mathrm T .
$$

These numbers hold only if the side walls stay insulating under a field that lies in their plane. For a Dirac surface with velocity $v$ and full gap $2\Delta$, the Landau-Zener probability of tunnelling across the gap is $\exp[-\pi\Delta^2/(\hbar v\,eE)]$. With $v=5\times10^5$ m/s and $E=10^6$ V/m it is about 0.4 for a 20 meV gap and 0.003 for a 50 meV gap. For surface gaps of a few tens of meV this field is therefore too large, and the values above serve only as a linear scale, 24.3 pT per V/m.

In the reverse experiment, let $B=1$ T while the internal electric field is held at zero. The polarization is

$$
P=(1.937\times10^{-5}\ \mathrm S)(1\ \mathrm T)=19.4\ \mu\mathrm{C/m^2}.
$$

Division by $e$ gives $1.21\times10^{14}$ elementary charges per square metre of face, or half a charge per flux quantum. If the faces were electrically isolated, this charge would create a depolarizing field and the dielectric response would reduce the net polarization.

### A direct count in a lattice insulator

The half quantum can be checked without assuming the axion response. Consider the dimensionless model

$$
H(\mathbf k)=\sum_{j=x,y,z}\sin k_j\,\tau_x\sigma_j+
\left[m+\sum_{j=x,y,z}(1-\cos k_j)\right]\tau_z ,
$$

where $\boldsymbol\sigma$ acts on spin, $\boldsymbol\tau$ acts on two orbitals of opposite parity, and $\tau_z$ is the inversion operator in orbital space. At a momentum with every $k_j$ equal to 0 or $\pi$, the sines vanish. If $n$ components equal $\pi$, the bracket is $m+2n$, and the occupied pair has parity $-\mathrm{sgn}(m+2n)$. For $m=-1$ the product of the eight pair parities is $-1$; for $m=+1$ it is $+1$. The model is also symmetric under time reversal, so the occupied states form Kramers pairs of equal parity. The parity criterion for insulators with both symmetries assigns $\theta=\pi$ to the first case and $\theta=0$ to the second. The charge count tests this assignment.

A slab of eight layers has Zeeman fields of opposite direction on its two faces. Opposite directions along a fixed axis mean the same direction relative to the outward normals, as the magnetoelectric effect requires. The Zeeman energy is 0.5 in hopping units and acts on the outermost layers. At zero flux the gap of the topological slab is 1.0000 in hopping units; without the Zeeman fields it closes to rounding error. Both exact values arise because $m=-1$ is a special point of the model. At $k_x=k_y=0$ the on-site term $(m+1)\tau_z$ then vanishes, and the interlayer hopping $-\tfrac12(\tau_z+i\tau_x\sigma_z)$ squares to zero. At this momentum the surface states therefore lie entirely on the outer layers, do not hybridize, and are split by twice the Zeeman energy; away from it they extend into the inner layers. The same happens at $m=-3$ and $m=-5$, where the on-site term vanishes at $(k_x,k_y)=(\pi,0)$ and $(0,\pi)$, or at $(\pi,\pi)$. Of these two, only $m=-5$ has parity product $-1$ and $\theta=\pi$; at $m=-3$ the product is $+1$, each face carries two surface cones, and the response is an integer rather than a half. For other $m$ in the range $-2<m<0$ the surface states reach into the interior, and a thin slab without Zeeman fields keeps a hybridization gap. For eight layers it is about 0.006 at $m=-0.5$ and 0.13 at $m=-0.2$.

With a magnetic flux through each surface cell, the occupied states are found by diagonalization and the electrons in one half of the slab are counted. For $m=-1$ the displaced number per flux quantum is 0.49931 at a flux of $1/12$ quantum per cell, and 0.49940 at $1/16$. The two values differ by about 0.02%, so the response is linear to that accuracy between these fluxes. Reversal of either the flux or the surface fields changes the sign. The trivial insulator with the same surface fields gives only 0.00005.

The first count falls 0.14% below one half, relative to one half. Most of this deficit comes from the finite thickness: at the same flux the count is 0.4979 for six layers and about 0.4999 for twelve, while a finer momentum mesh leaves the eight-layer value unchanged. Converted to SI units, the eight-layer count gives 24.31 ps/m, compared with 24.34 ps/m from the constants.

### Comparison with Cr$_2$O$_3$

Take 1 ps/m as a rough magnitude for the total response of Cr$_2$O$_3$. Then

$$
\frac{\alpha_\pi}{1\ \mathrm{ps/m}}\approx24 .
$$

The uncertainty of this ratio is that of the rough reference, so its useful content is that $\theta=\pi$ corresponds to a response larger by roughly an order of magnitude. The factor depends on the component and the temperature chosen for Cr$_2$O$_3$. It falls below ten for any component above about 2.4 ps/m, and the component along the crystal axis reaches a few ps/m at some temperatures below the ordering temperature. Since $\alpha$ is proportional to $\theta$ on a chosen branch, an isotropic response of 1 ps/m would correspond to

$$
\theta_{\rm equiv}=\pi\,\frac{1\ \mathrm{ps/m}}{24.34\ \mathrm{ps/m}}\approx0.13\ \mathrm{rad}.
$$

This is not the axion angle of Cr$_2$O$_3$. Its magnetoelectric response is a tensor, with different components along and across the crystal axis. An axion term has the form $\alpha_\theta\delta_{ij}$, whose trace is $3\alpha_\theta$. It can therefore represent only the isotropic part,

$$
\alpha_{\rm iso}=\frac13\sum_i\alpha_{ii}.
$$

Components of opposite sign can make $\alpha_{\rm iso}$ much smaller than any one of them. Moreover, the total response of Cr$_2$O$_3$ depends on temperature and includes the reaction of spins and ions to the fields. The comparison concerns magnitude, not a common mechanism.

### How the response scales, and when it fails

On a fixed branch $\alpha=\mu_r\mu_0(\theta/2\pi)e^2/h$. At $\theta=\pi$ it contains no band gap, Fermi velocity or lattice constant, apart from any material dependence of $\mu_r$. Those quantities instead determine how easily the required conditions are met.

Sample size also cancels. In a prism of cross-sectional area $A$ and length $L$, the wall current $KL$ encloses $A$ and gives the moment $KLA$. Division by the volume $LA$ leaves $M=K=aE$. By contrast, an ordinary local moment induced in the surface layer grows with surface area, so its contribution to the average magnetization decreases inversely with the linear size.

The sample must be thick enough for states on opposite faces not to hybridize appreciably. Thermal energy and the photon energy of the driving field must both be small compared with the surface gap, and the fields must not close that gap. Mobile surface carriers spoil the half-quantized response.

The surface must also keep one sign of Hall conductivity relative to its outward normal. Where the sign changes, the Hall conductivity jumps from $+e^2/2h$ to $-e^2/2h$, a difference of $e^2/h$. The boundary then carries a net chiral channel. If it lies along a crystal edge, it is a hinge mode. Wherever it lies, the fully gapped surface assumed for the 24.3 ps/m estimate no longer exists.

## Calculated quantities

```
LATTICE TEST (dimensionless model)
layers: 8; surface Zeeman energy: 0.50 hopping units
mass parameter: -1 (topological), +1 (trivial), hopping units
bulk theta/pi, topological: 1
bulk theta/pi, trivial: 0
zero-flux gap with Zeeman field: 1.0000 hopping units
zero-flux gap without it: 3.0e-16 hopping units
zero-flux half-slab excess: 9.3e-17 electrons/cell
electrons moved into first half per flux quantum h/e:
  reference (flux +1/12 per cell): +0.49931
  weaker flux (flux +1/16 per cell): +0.49940
  flux reversed (flux -1/12 per cell): -0.49931
  surface reversed (flux +1/12 per cell): -0.49931
  trivial bulk (flux +1/12 per cell): +0.00005
difference between surface branches: 0.99861 e^2/h
alpha from counted lattice charge: 24.308 ps/m
CONVERSION
e: 1.602177e-19 C
h: 6.626070e-34 J s
mu0: 1.256637e-06 N/A^2
c: 299792458 m/s
alpha_fs: 0.0072974 (dimensionless)
a = e^2/(2h): 1.93702e-05 S
alpha = mu0 e^2/(2h): 24.341 ps/m
alpha_fs/c: 24.341 ps/m
prism B/(mu0 K), Biot-Savart: 1.000001 (dimensionless)
permittivity shift / eps0: 5.325e-05 (dimensionless)
WORKED FIELDS
applied E: 1.0e+06 V/m
induced M: 19.37 A/m
induced B at H=0: 24.34 microtesla
applied B: 1.0 T
induced P at E=0: 19.37 microC/m^2
surface charge density / e: 1.209e+14 m^-2
COMPARISON
rough Cr2O3 scale (input): 1 ps/m
theta=pi value / rough scale: 24.3 (dimensionless)
isotropic theta equivalent to rough scale: 0.129 rad
```
